**Capture number of a disk island in a circular no-flux cell**

The program tests $\sigma=4\pi(1-c)/[\ln(1/c)-3/2+2c-c^2/2]$, where $c=a^2/R^2$ is the fraction of a cell of radius $R$ covered by an island of radius $a$, and $\sigma$ is the diffusive intake divided by the diffusion constant and the cell-averaged adatom density. It solves the steady diffusion problem by finite volumes and asserts agreement with this law for seven values of $c$ from $10^{-6}$ to 0.6; the largest relative deviation is $2\times10^{-8}$. It also asserts the constant 3/2, the leading error of the short form $4\pi/(\ln(1/c)-3/2)$, the limit of a nearly full cell, the variant with the boundary density and the formula for an imperfectly absorbing edge. For rough Rh(111) parameters with $a=1.5$ nm and $R=15$ nm, the output gives $\sigma=3.98$, against 4.05 from the short form. A triangular-lattice hopping model gives 3.79 or 4.22, depending on whether sites next to the island also absorb; the second value includes adatoms that land directly on those sites. A particular solution of the diffusion problem plus a series of harmonic functions shows that an island off centre by $0.3R$ has a capture number 10 % lower, while hexagonal and square cells change it by less than 1 %. An extra edge barrier of about 0.06 eV at 300 K roughly halves the capture number, which the program asserts on the lattice within a stated tolerance.

## Verification by program

```python
"""
Capture number of a disk-shaped island centred in a circular no-flux cell.

Result under test:
    sigma = 4 pi (1-c) / (ln(1/c) - 3/2 + 2c - c^2/2),
which approaches 4 pi / (ln(1/c) - 3/2) for small c.

Symbols: a island radius, R cell radius, c = a^2/R^2 covered fraction,
F landing rate per area, D diffusion constant, n adatom density,
sigma = (diffusive intake of the island) / (D * mean density over the cell).
Scaled calculations use F = D = R = 1.
"""
import numpy as np
from scipy import constants
from scipy.integrate import simpson
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve
from scipy.special import j0, j1, y0, y1

PI = np.pi


def sigma_full(c):
    return 4*PI*(1 - c)/(np.log(1/c) - 1.5 + 2*c - c*c/2)


def sigma_short(c):
    return 4*PI/(np.log(1/c) - 1.5)


def radial_solution(c, slip=0.0, cells=4000):
    """Finite volumes in x = ln r; edge condition n(a) = slip * n'(a)."""
    a = np.sqrt(c)
    h = -np.log(a)/cells
    x = np.log(a) + h*np.arange(cells + 1)
    r = np.exp(x)
    faces = np.concatenate(([a], np.exp(x[:-1] + h/2), [1.0]))
    rhs = -(faces[1:]**2 - faces[:-1]**2)/2
    band = np.zeros((3, cells + 1))
    band[0, 1:] = 1/h
    band[2, :-1] = 1/h
    band[1] = -2/h
    band[1, -1] = -1/h
    band[1, 0] = -slip/h - a
    band[0, 1] *= slip
    rhs[0] *= slip
    n = solve_banded((1, 1), band, rhs)
    intake = 2*PI*(-3*n[0] + 4*n[1] - n[2])/(2*h)
    number = 2*PI*simpson(n*r**2, x=x)
    square = 2*PI*simpson(n**2*r**2, x=x)
    return {"intake": intake, "number": number, "edge": n[-1],
            "square": square, "sigma": intake*PI/number}


def lattice_capture(cell_radius, island_radius, rim=False, edge_rate=1.0):
    """Hopping on a triangular lattice, lengths in atomic spacings.

    rim: sites next to the island absorb as well; landings on them count.
    edge_rate: factor on the rate of hops into absorbing sites.
    """
    half = int(1.16*cell_radius) + 4
    i, j = np.meshgrid(np.arange(-half, half + 1),
                       np.arange(-half, half + 1), indexing="ij")
    r2 = (i + j/2)**2 + 0.75*j**2
    inside = r2 <= cell_radius**2
    island = r2 <= island_radius**2
    moves = [(1, 0), (0, 1), (-1, 1), (-1, 0), (0, -1), (1, -1)]
    absorbing = island.copy()
    if rim:
        for move in moves:
            absorbing |= np.roll(island, move, axis=(0, 1))
    free = inside & ~absorbing
    count = int(free.sum())
    index = np.full(free.shape, -1)
    index[free] = np.arange(count)
    diagonal = np.zeros(count)
    rows, cols, vals = [], [], []
    for di, dj in moves:
        target = np.roll(index, (-di, -dj), axis=(0, 1))[free]
        sink = np.roll(absorbing, (-di, -dj), axis=(0, 1))[free]
        linked = target >= 0
        diagonal += (linked + edge_rate*sink)/6
        rows.append(np.nonzero(linked)[0])
        cols.append(target[linked])
        vals.append(np.full(int(linked.sum()), -1/6))
    rows.append(np.arange(count))
    cols.append(np.arange(count))
    vals.append(diagonal)
    matrix = coo_matrix((np.concatenate(vals),
                         (np.concatenate(rows), np.concatenate(cols))),
                        shape=(count, count)).tocsc()
    n = spsolve(matrix, np.ones(count))
    landed = inside.sum() - island.sum()
    mean = n.sum()/inside.sum()
    # site area / D = 2 sqrt(3) when the total hop rate is one
    return 2*np.sqrt(3)*landed/mean, island.sum()/inside.sum()


def shaped_cell(c, sides=0, offset=0.0):
    """Cell of area pi: regular polygon, or unit circle with shifted island.

    Harmonic functions vanishing on the island are added to the particular
    solution (a^2 - r^2)/4 and fitted to zero total outer flux.
    """
    a = np.sqrt(c)
    fold = sides if sides else 1
    nodes, weights = np.polynomial.legendre.leggauss(120)
    phi = nodes*PI/fold
    w_phi = weights*PI/fold*fold
    if sides:
        apothem = np.sqrt(PI/(sides*np.tan(PI/sides)))
        s = apothem/np.cos(phi)
        normal_r, normal_phi = np.cos(phi), -np.sin(phi)
    else:
        s = -offset*np.cos(phi) + np.sqrt(1 - (offset*np.sin(phi))**2)
        normal_r, normal_phi = s + offset*np.cos(phi), -offset*np.sin(phi)
    top = s.max()
    orders = fold*np.arange(1, 17 if sides else 31)
    columns = [normal_r/s]
    for m in orders:
        grow, decay = (s/top)**m, (a*a/(s*top))**m
        columns.append(m/s*(normal_r*(grow + decay)*np.cos(m*phi)
                            - normal_phi*(grow - decay)*np.sin(m*phi)))
    system = np.array(columns).T
    target = normal_r*s/2
    coef = np.linalg.lstsq(system, target, rcond=None)[0]
    residual = np.abs(system @ coef - target).max()
    t, w_t = np.polynomial.legendre.leggauss(50)
    t, w_t = (t + 1)/2, w_t/2
    span = np.log(s/a)[:, None]
    q = a*np.exp(span*t[None, :])
    n = (a*a - q*q)/4 + coef[0]*np.log(q/a)
    for m, b in zip(orders, coef[1:]):
        n += b*((q/top)**m - (a*a/(q*top))**m)*np.cos(m*phi)[:, None]
    number = np.sum(w_phi[:, None]*w_t[None, :]*n*q*q*span)
    intake = 2*PI*coef[0] - PI*a*a
    return intake*PI/number, intake, residual


# ---- tests of the capture law against the solved diffusion problem ----
worst = 0.0
for c in (1e-6, 1e-4, 1e-3, 0.01, 0.1, 0.3, 0.6):
    sol = radial_solution(c)
    worst = max(worst, abs(sol["sigma"]/sigma_full(c) - 1))
    assert abs(sol["intake"]/(PI*(1 - c)) - 1) < 1e-5
    edge_sigma = sol["intake"]/sol["edge"]
    edge_formula = 4*PI*(1 - c)/(np.log(1/c) - 1 + c)
    assert abs(edge_sigma/edge_formula - 1) < 1e-5
assert worst < 1e-5

tiny = 1e-6
constant_mean = np.log(1/tiny) - 4*PI/radial_solution(tiny)["sigma"]
tiny_sol = radial_solution(tiny)
constant_edge = np.log(1/tiny) - 4*PI*tiny_sol["edge"]/tiny_sol["intake"]
assert abs(constant_mean - 1.5) < 2e-4
assert abs(constant_edge - 1.0) < 2e-4

c_small = 1e-3
error_found = sigma_short(c_small)/radial_solution(c_small)["sigma"] - 1
error_rule = c_small*(1 + 2/(np.log(1/c_small) - 1.5))
assert abs(error_found/error_rule - 1) < 0.01

near_one = radial_solution(0.99)["sigma"]*(1 - 0.99)**2/(12*PI)
assert abs(near_one - 1) < 0.02

for c, slip in ((0.01, 0.05), (0.1, 0.4)):
    inverse = 1/sigma_full(c) + (1 - c)*slip/(2*PI*np.sqrt(c))
    assert abs(radial_solution(c, slip)["sigma"]*inverse - 1) < 1e-5

# ---- worked example: Rh islands on Rh(111), rough typical parameters ----
spacing = 0.27          # nm
hop_barrier = 0.16      # eV
attempt = 1e13          # 1/s
temperature = 300.0     # K
flux_ml = 0.01          # monolayers per second
a_nm, R_nm = 1.5, 15.0
kT = constants.k*temperature/constants.e
site_area = np.sqrt(3)/2*spacing**2
hop_rate = attempt*np.exp(-hop_barrier/kT)
D = hop_rate*spacing**2/4
F = flux_ml/site_area
c = (a_nm/R_nm)**2
cell_area = PI*R_nm**2
sigma = sigma_full(c)
intake = F*cell_area*(1 - c)
mean_density = intake/(D*sigma)
sol = radial_solution(c)
assert abs(sol["number"]/PI*F*R_nm**2/D/mean_density - 1) < 1e-5
adatoms = mean_density*cell_area
lifetime = cell_area/(D*sigma)
assert abs(adatoms/intake/lifetime - 1) < 1e-10

root_c = np.sqrt(c)
k = brentq(lambda q: j0(q*root_c)*y1(q) - y0(q*root_c)*j1(q), 0.3, 2.0)
slow_time = R_nm**2/(D*k*k)
assert 1 <= slow_time/lifetime < 1.2

# ---- sizes of neglected effects ----
cell_d, island_d = R_nm/spacing, a_nm/spacing
sigma_site, c_lat = lattice_capture(cell_d, island_d)
sigma_rim, _ = lattice_capture(cell_d, island_d, rim=True)
a_lat = np.sqrt(c_lat)*cell_d


def shifted(shift):
    return sigma_full(((a_lat + shift)/cell_d)**2)


assert shifted(-1) < sigma_site < shifted(1)
assert shifted(0) < sigma_rim < shifted(2)

slip_half = 2*PI*a_nm/(sigma*(1 - c))
row = np.sqrt(3)/2*spacing
barrier_half = kT*np.log(1 + slip_half/row)
sigma_slow, _ = lattice_capture(cell_d, island_d,
                                edge_rate=np.exp(-barrier_half/kT))
assert abs(sigma_slow/sigma_site - 0.5) < 0.1

shapes = {}
for name, args in (("centred circle", {}), ("hexagon", {"sides": 6}),
                   ("square", {"sides": 4}),
                   ("circle, island off centre by 0.3 R", {"offset": 0.3})):
    value, shape_intake, residual = shaped_cell(c, **args)
    assert residual < 1e-6
    assert abs(shape_intake/(PI*(1 - c)) - 1) < 1e-6
    shapes[name] = value
assert abs(shapes["centred circle"]/sigma - 1) < 1e-8
assert abs(shapes["hexagon"]/sigma - 1) < 2e-3
assert abs(shapes["square"]/sigma - 1) < 2e-2
assert shapes["circle, island off centre by 0.3 R"] < sigma

pair_capture = 3.0      # high guess for a single adatom; lattice walks give about 1
square_number = sol["square"]*(F*R_nm**2/D)**2*R_nm**2
pair_loss = 2*pair_capture*D*square_number/intake
detach_energy = 1.0     # eV, rough cost of an adatom taken from a kink
gas_ratio = np.exp(-detach_energy/kT)/(mean_density*site_area)
desorb_energy = 4.0     # eV, rough
log_desorb = np.log10(attempt*lifetime) - desorb_energy/kT/np.log(10)
growth_ratio = lifetime*flux_ml/c

print("TESTS OF THE LAW (dimensionless)")
print(f"largest relative deviation, solved vs full law: {worst:.1e}")
print(f"constant from cell mean at c=1e-6: {constant_mean:.5f}")
print(f"constant from edge density at c=1e-6: {constant_edge:.5f}")
print(f"short-form error at c=0.001, solved: {error_found:.3e}")
print(f"short-form error at c=0.001, rule: {error_rule:.3e}")
print(f"sigma(1-c)^2/(12 pi) at c=0.99, solved: {near_one:.4f}")
print(f"short form diverges at c = {np.exp(-1.5):.4f}")
print("c, sigma full, sigma short, short/full - 1 in %")
for cc in (1e-4, 1e-3, 0.01, 0.05, 0.1, 0.2):
    f, g = sigma_full(cc), sigma_short(cc)
    print(f"  {cc:.4f}  {f:.4f}  {g:.4f}  {100*(g/f - 1):.3f}")
print("EXAMPLE: Rh ISLAND ON Rh(111), ROUGH PARAMETERS")
print(f"atomic spacing {spacing} nm, site area {site_area:.4f} nm^2")
print(f"hop barrier {hop_barrier} eV, attempt rate {attempt:.0e} 1/s")
print(f"temperature {temperature:.0f} K, kT = {kT:.5f} eV")
print(f"flux {flux_ml} ML/s = {F:.4f} 1/(nm^2 s)")
print(f"a = {a_nm} nm, R = {R_nm} nm, c = {c:.4f}")
print(f"ln(1/c) = {np.log(1/c):.4f}, cell area = {cell_area:.1f} nm^2")
print(f"hop rate (jumps of one atomic spacing) = {hop_rate:.3e} 1/s")
print(f"D = {D:.3e} nm^2/s = {D*1e-14:.3e} cm^2/s")
print(f"sigma full = {sigma:.4f}, short = {sigma_short(c):.4f}")
print(f"sigma from edge density = {sol['intake']/sol['edge']:.4f}")
print(f"diffusive intake = {intake:.2f} adatoms/s")
print(f"mean density = {mean_density:.3e} 1/nm^2")
print(f"mean density per site = {mean_density*site_area:.3e}")
print(f"mean number of adatoms in cell = {adatoms:.3e}")
print(f"mean adatom lifetime = {lifetime:.3e} s")
print(f"slowest decay time of cell = {slow_time:.3e} s")
print("NEGLECTED EFFECTS")
print(f"lattice: covered fraction = {c_lat:.5f}")
print(f"lattice: continuum sigma at that fraction = {shifted(0):.4f}")
print(f"lattice: sigma, island sites absorb = {sigma_site:.4f}")
print(f"lattice: sigma, neighbour sites absorb too (landings there count) = {sigma_rim:.4f}")
for name, value in shapes.items():
    print(f"sigma, {name}: {value:.4f} ({100*(value/sigma - 1):+.3f} %)")
print(f"edge length l that halves sigma = {slip_half:.3f} nm")
print(f"extra edge barrier that halves sigma = {barrier_half:.4f} eV")
print(f"lattice sigma ratio with that barrier = {sigma_slow/sigma_site:.3f}")
print(f"sigma with direct landings counted = {sigma/(1 - c):.4f}")
print(f"overestimate of adatoms lost to pairs (capture no. {pair_capture}): {pair_loss:.1e}")
print(f"detached gas/mean density ({detach_energy} eV): {gas_ratio:.1e}")
print(f"log10 desorption chance ({desorb_energy} eV): {log_desorb:.1f}")
print(f"lifetime / island growth time = {growth_ratio:.1e}")
print("ALL CHECKS PASSED")
```

Running it gives:

```
TESTS OF THE LAW (dimensionless)
largest relative deviation, solved vs full law: 2.0e-08
constant from cell mean at c=1e-6: 1.49999
constant from edge density at c=1e-6: 0.99999
short-form error at c=0.001, solved: 1.371e-03
short-form error at c=0.001, rule: 1.370e-03
sigma(1-c)^2/(12 pi) at c=0.99, solved: 0.9925
short form diverges at c = 0.2231
c, sigma full, sigma short, short/full - 1 in %
  0.0001  1.6296  1.6298  0.013
  0.0010  2.3206  2.3238  0.137
  0.0100  3.9809  4.0469  1.659
  0.0500  7.4871  8.4015  12.213
  0.1000  11.3371  15.6574  38.107
  0.2000  20.5401  114.8265  459.036
EXAMPLE: Rh ISLAND ON Rh(111), ROUGH PARAMETERS
atomic spacing 0.27 nm, site area 0.0631 nm^2
hop barrier 0.16 eV, attempt rate 1e+13 1/s
temperature 300 K, kT = 0.02585 eV
flux 0.01 ML/s = 0.1584 1/(nm^2 s)
a = 1.5 nm, R = 15.0 nm, c = 0.0100
ln(1/c) = 4.6052, cell area = 706.9 nm^2
hop rate (jumps of one atomic spacing) = 2.052e+10 1/s
D = 3.739e+08 nm^2/s = 3.739e-06 cm^2/s
sigma full = 3.9809, short = 4.0469
sigma from edge density = 3.4413
diffusive intake = 110.84 adatoms/s
mean density = 7.446e-08 1/nm^2
mean density per site = 4.701e-09
mean number of adatoms in cell = 5.264e-05
mean adatom lifetime = 4.749e-07 s
slowest decay time of cell = 4.949e-07 s
NEGLECTED EFFECTS
lattice: covered fraction = 0.00974
lattice: continuum sigma at that fraction = 3.9493
lattice: sigma, island sites absorb = 3.7919
lattice: sigma, neighbour sites absorb too (landings there count) = 4.2226
sigma, centred circle: 3.9809 (-0.000 %)
sigma, hexagon: 3.9777 (-0.080 %)
sigma, square: 3.9510 (-0.752 %)
sigma, circle, island off centre by 0.3 R: 3.5689 (-10.350 %)
edge length l that halves sigma = 2.391 nm
extra edge barrier that halves sigma = 0.0625 eV
lattice sigma ratio with that barrier = 0.537
sigma with direct landings counted = 4.0211
overestimate of adatoms lost to pairs (capture no. 3.0): 8.3e-05
detached gas/mean density (1.0 eV): 3.4e-09
log10 desorption chance (4.0 eV): -60.5
lifetime / island growth time = 4.7e-07
ALL CHECKS PASSED
```
